# Must an odd electron per surface cell make a metal?

**Question**

I am trying to understand the $\sqrt3\times\sqrt3$ reconstruction of SiC(0001) with one silicon adatom per surface cell. When I count electrons, one is left over in each cell. A band holds two electrons per cell, so the surface band should be half filled and the surface should be metallic. Yet this surface is described as semiconducting. Have I miscounted, must the true cell be larger, or is the counting argument itself at fault?

**Answer**

Your count is right, and no larger cell is required. The step that fails is from "half-filled band" to "metal": it assumes that the electrons occupy band states independently of one another.

**The count and what it proves**

The cell contains three $1\times1$ cells, hence three substrate dangling bonds with one electron each. The adatom brings four valence electrons, making seven. Three back bonds take six, and one electron remains in the adatom's dangling bond.

For independent, spin-degenerate electrons this leaves half an electron per spin and cell. Each completely filled band contributes a whole number, so some band must be partly filled over a finite part of the Brillouin zone. That is a metal, provided the cell is not enlarged and the spin degeneracy is not broken. Repulsion between electrons removes the premise of independence.

**A model that keeps the repulsion**

Take one orbital per adatom, on a triangular lattice of $N$ sites:

$$H=-t\sum_{\langle ij\rangle,\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+c^\dagger_{j\sigma}c_{i\sigma}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow}.$$

Here $t$ is the hopping between neighbours and $U>0$ is the cost of two electrons on one adatom. With $k_1,k_2$ the phases along two lattice vectors at 60°, the six neighbours give

$$\varepsilon(\mathbf k)=-2tS,\qquad S=\cos k_1+\cos k_2+\cos(k_1-k_2).$$

The largest $S$ is 3, at $\mathbf k=0$. The smallest follows from

$$0\le|1+e^{ik_1}+e^{ik_2}|^2=3+2S,$$

so $S\ge-3/2$, reached at $k_1=-k_2=2\pi/3$. For $t>0$ the band runs from $-6t$ to $+3t$, and its width is $W=9|t|$.

I use rough typical values, $W=0.35$ eV and $U=1.5$ eV. Then $t=0.35/9$ eV $=38.9$ meV and $U/W=4.3$. Without repulsion the Fermi level lies at $0.835t$, inside the band, with a density of states of about 7 per eV and cell. This is the metal you predicted.

**Why the simple band state is a poor state here**

In the nonmagnetic band state each spin has mean occupation $1/2$ on every site. The two spins are uncorrelated, so $\langle n_\uparrow n_\downarrow\rangle=\tfrac12\cdot\tfrac12=\tfrac14$. Its energy per site is

$$\frac{E_{\rm band}}{N}=e_{\rm kin}+\frac U4,\qquad e_{\rm kin}=-1.977\,t=-0.077\ \text{eV}.$$

With our numbers this is $-0.077+0.375=+0.298$ eV. Now put one electron on each adatom. There is no double occupancy, and the mean hopping energy vanishes because each hop changes the site occupations. This state has energy zero.

The band state therefore cannot be the ground state once $U>4|e_{\rm kin}|=0.31$ eV. This variational comparison does not locate the metal–insulator transition, nor does it prove a gap. For that we must add and remove an electron.

**The charge gap**

Let $E(M)$ be the lowest energy with $M$ electrons. The charge gap is

$$\Delta=E(N+1)+E(N-1)-2E(N).$$

At $t=0$, $E(N)=E(N-1)=0$ and $E(N+1)=U$, so $\Delta=U$. Now include hopping to first order, for $U\gg W$.

*Neutral surface.* One hop from a singly occupied configuration creates a doubly occupied site and leaves the low-energy set. Hence $E(N)=0$ to first order.

*Lower bound.* A hole can be filled from any of six neighbours, each holding one electron. It thus connects to six configurations, with amplitudes of size $|t|$. A doubly occupied site can pass to each neighbour the one electron whose spin differs from the neighbour's, which again gives six. If $\lambda$ is an eigenvalue of such a hopping matrix $h$ and $v_m$ is the largest component of its eigenvector, then

$$|\lambda||v_m|=\Big|\sum_n h_{mn}v_n\Big|\le6|t||v_m|.$$

So the hole and the extra electron each gain at most $6|t|$, and $\Delta\ge U-12|t|=U-\tfrac43W$.

*Upper bound.* Let all spins be up, and take $t>0$. A full up-spin band has energy $\sum_{\mathbf k}\varepsilon(\mathbf k)=0$. Removing its highest electron gives energy $-3t$. Adding a down-spin electron at the band bottom gives $U-6t$, since every site it visits is already occupied. These are trial energies, so the true ones are no higher, and $\Delta\le U-9t$. Together,

$$U-\tfrac43W\ \le\ \Delta\ \le\ U-W\qquad\text{(first order in }t).$$

For the example this gives 1.03 to 1.15 eV. An odd electron count and a gap are compatible.

The sign of $t$ does not matter. Exchanging electrons and holes, $c_{i\sigma}\to c^\dagger_{i\sigma}$, reverses the hopping sign and replaces each $n$ by $1-n$. With $M'=2N-M$ electrons after the exchange, the repulsion becomes

$$U\sum_i(1-n_{i\uparrow})(1-n_{i\downarrow})=U(N-M')+U\sum_i n_{i\uparrow}n_{i\downarrow}.$$

Since $N-M'=M-N$, we have $E(M;t)=E(2N-M;-t)+U(M-N)$. For $M=N+1$ and $M=N-1$ the added terms are $+U$ and $-U$. They cancel in $\Delta$, so $\Delta(t)=\Delta(-t)$.

**How good is first order?**

Exact diagonalization of a periodic nine-site cluster gives a gap of zero at $U=0$, because its nine electrons leave a degenerate level partly filled. The gap at finite $U$ is therefore not inherited from level spacing in the noninteracting cluster. So small a cluster can still show a gap at weak repulsion, where the infinite lattice may have none, so these results test the large-$U$ estimate and do not locate the transition. With $W$ held fixed, the results are:

| $U$ (eV) | nine-site gap (eV) |
|---|---|
| 1.0 | 0.68 |
| 1.5 | 1.16 |
| 2.0 | 1.65 |

The middle value lies slightly above the first-order upper bound of 1.15 eV. This is a second-order effect. The neutral state lowers its energy by virtual hops, and $E(N)$ enters the gap with a factor $-2$, which raises $\Delta$. The state with one electron removed also gains, which partly offsets the rise. The state with one electron added does not: on this cluster its singly occupied sites have parallel spins, which blocks virtual hops, and its energy stays at $U-6t$. The net change is from 1.11 eV at first order to 1.16 eV on this cluster.

Cluster size matters too. For $t>0$ the hole energy at first order is $-4.00t$ on nine sites and $-4.27t$ on twelve, while the extra electron has $-6t$ on both. The first-order gap changes by only 0.01 eV. The gap at finite $U$ also moves with size: to second order in $t$, at $U=1.5$ eV, it is 1.16 eV on nine sites, 1.17 eV on twelve and about 1.19 eV on sixteen (a cluster that lacks the band-top momentum, and on which the added-electron state is no longer fully polarized). The last digit in the table is therefore uncertain by a few units. These two sizes do not amount to an infinite-lattice extrapolation, but the first-order bounds do not depend on cluster size, provided the cluster contains the momenta of both band edges.

**Is it magnetic order in disguise?**

A ferromagnetic mean-field calculation also gives a gap. Up electrons fill their band, down electrons are raised by $U$, and the separation is $U-W$. The Mott gap, however, does not need ordered spins.

To find the spin energy scale, take two neighbouring sites with one electron each. In the triplet, hopping is blocked and the energy is 0. The singlet couples with amplitude $-2t$ to the symmetric state having both electrons on one site, at energy $U$. The lower root of $E(E-U)=4t^2$ is

$$E=\frac{U-\sqrt{U^2+16t^2}}2\approx-\frac{4t^2}{U}.$$

The spin coupling is thus $J=4t^2/U=4.0$ meV, or 47 K. At 300 K, $kT=25.9$ meV exceeds $J$ but is far below the gap.

A three-site cluster at 300 K shows the separation of scales. At $U=0$, with three electrons on average, the variance of the electron number is 0.28 per site. At $U=1.5$ eV, with the chemical potential at $U/2$, it is about $10^{-12}$. Meanwhile the variance of the total $S_z$ per site rises from 0.07 to 0.23, close to the value $1/4$ for free spins. The charges are frozen while the spins of this small cluster remain nearly free. On the full lattice each adatom has six neighbours instead of two, so its spins are more correlated than here: a twelve-site periodic spin model with this $J$ gives a variance of 0.20 per site. Still, 300 K is well above $J/k=47$ K.

**Why can $U$ be near 1.5 eV, and what else could happen?**

For a Gaussian charge cloud $\propto e^{-r^2/2s^2}$, the Fourier transform of the density is $e^{-k^2s^2/2}$. Its self-repulsion is

$$U_0=\frac{e^2}{\varepsilon_0}\int\!\frac{d^3k}{(2\pi)^3}\frac{e^{-k^2s^2}}{k^2}=\frac{e^2}{2\pi^2\varepsilon_0}\,\frac{\sqrt\pi}{2s}=\frac{e^2}{4\pi\varepsilon_0\sqrt\pi\,s}.$$

Choosing $s=0.10$ nm gives 8.1 eV. The repulsion of point charges lying in the plane between vacuum and a dielectric is divided by $(1+\varepsilon)/2$. With rough SiC permittivities of 6.5 (electrons only) and 10 (lattice included), this factor turns $U$ into 2.2 or 1.5 eV. The cloud, however, extends above and below the plane and is screened less: image charges for the whole cloud give 2.6 or 2.0 eV when it is centred on the plane, and 4.1 or 3.6 eV when it is centred 0.1 nm above. This is only a size estimate, a few eV or less: it applies macroscopic screening at the scale of an orbital and depends strongly on $s$ and on where the plane is placed.

The same electrostatics gives a large neglected term. At the adatom spacing $d=0.533$ nm, the neighbour repulsion with electronic screening is $V=0.72$ eV. I combine it with the chosen $U=1.5$ eV, the lowest of the estimates above, obtained with the point-charge factor and lattice screening included. This overstates $V$ relative to $U$: with equal screening of both, the ratio would be $V/U=\sqrt\pi\,s/d=0.33$, not the 0.48 used here. The excitation and charge-order costs below are therefore on the low side. A well-separated electron and hole still cost $U$ at $t=0$, but a neighbouring pair costs only $U-V=0.78$ eV. An optical excitation can therefore start below the charge gap. The virtual state behind the spin coupling is also such a pair, so $V$ raises $J$ from $4t^2/U$ to about $4t^2/(U-V)=7.8$ meV, or 90 K. This is still below 300 K, although the spins are then noticeably correlated: the twelve-site spin variance falls to about 0.17 per site.

$V$ also favours a different insulator, with some adatoms doubly occupied and others empty. With a $1/r$ tail and no hopping, each such pair costs $U-\alpha V$. The lattice sum gives $\alpha=1.54$ for a honeycomb of charges and 1.40 for stripes. The cheaper pattern costs $1.5-1.54\times0.72=0.39$ eV per pair, so one electron per adatom is stable against these two patterns. Adatom relaxation, which is left out, would have to supply more than 0.39 eV per pair to reverse this. At $U=1.0$ eV with the same $V$, the cost would be negative and, with hopping neglected, charge order would win. The surface would then also escape your metal, but not as this Mott insulator.

**Beside the real surface**

The measured gap is very roughly 2 eV, larger than the 1.2 eV found here with $U=1.5$ eV. In the table the gap rises by nearly 1 eV per eV of $U$, so the uncertainty in $U$ matters more than the first-order bounds' width of 0.12 eV. Real adatom orbitals also mix with the substrate, repel over a distance and shift with their charge. The model shows that a Mott gap arises naturally for a narrow band with $U$ several times $W$; it does not predict the measured value.

So keep electron counting as a test for independent electrons. When it leaves an odd electron in a narrow surface band, compare $U$ with $W$, and check for magnetic order, charge order or a larger cell, before calling the surface a metal. The remaining values are in the numerical output below.

## Computed results

```
1x1 cells per root-3 cell: 3
electrons counted per cell: 7
electrons left after back bonds: 1
SiC surface lattice constant (rough input): 0.308 nm
adatom spacing: 0.533 nm
adatom density: 4.06e+14 cm^-2
bandwidth W (rough input): 0.35 eV
on-site repulsion U (rough input): 1.50 eV
hopping t = W/9: 38.9 meV
U/W: 4.29;  U/t: 38.6
band bottom, top: -0.233, 0.117 eV
Fermi level at half filling, t>0: 0.0325 eV
  the same in units of t: 0.835
density of states there: 7.2 per eV per cell, both spins
band kinetic energy per site: -1.977 t
  the same: -0.0769 eV
double occupancy of uncorrelated state: 0.2500 per site
U above which that state loses: 0.307 eV
its energy per site at chosen U: 0.298 eV
nine-site gap at U=0: 0.0000 eV
first-order lower bound U-4W/3: 1.033 eV
first-order upper bound U-W: 1.150 eV
hole, extra electron, 9 sites: -4.000, -6.000 t
hole, extra electron, 12 sites: -4.271, -6.000 t
first-order gap, 9 sites: 1.111 eV
first-order gap, 12 sites: 1.101 eV
nine-site exact gap at U=1.0 eV: 0.682 eV
nine-site exact gap at U=1.5 eV: 1.158 eV
nine-site exact gap at U=2.0 eV: 1.647 eV
spin coupling J=4t^2/U: 4.03 meV
J/k: 47 K
temperature: 300 K;  kT: 25.85 meV
nine-site gap / kT: 45
3-site charge variance per site, U=0: 0.279
3-site charge variance per site, chosen U: 1.2e-12
3-site spin variance per site, U=0: 0.070
3-site spin variance per site, chosen U: 0.231
Gaussian orbital radius parameter (input): 0.10 nm
its bare self-repulsion: 8.12 eV
SiC permittivity, fast and static (rough): 6.5, 10.0
screened U, fast: 2.17 eV;  static: 1.48 eV
neighbour repulsion V, fast screening: 0.720 eV
lattice constant alpha, honeycomb: 1.542
lattice constant alpha, stripe: 1.404
least cost of charge order per pair: 0.390 eV
neighbouring-pair excitation U-V (t=0): 0.780 eV
bulk SiC gap (rough input): 3.0 eV
```
